# Why self-compensated charged ferroelectric walls cost so much energy: test program

```python
"""
Result under test: in an undoped ferroelectric, a pair of charged 180-degree
walls (one head-to-head, one tail-to-tail) screened by carriers generated
across the band gap costs, per unit area,
    W = 2 P0 Eg/q + 2 w_carrier - eps Eg^2/(q^2 L)     (widely spaced walls).
P0: spontaneous polarization; Eg: gap; q: elementary charge; L: wall spacing;
eps: lattice plus background permittivity; w_carrier: Landau plus Fermi-gas
energy of one carrier-filled wall (equal electron and hole masses).
Landau density: f = -a P^2/2 + b P^4/4, with b = a/P0^2.
Scaled variables: p = P/P0, d = D/P0, lengths in nm, energy density in a P0^2.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar
from scipy.special import beta

q = const.e
P0 = 0.25                 # C/m^2
gap = 3.0                 # eV; the same number is Eg/q in volts
eps_lattice_rel = 100.0
eps_background_rel = 5.0
kappa = 1e-10             # J m^3/C^2, gradient coefficient
mass_rel = 1.0
L = 200e-9                # m
nm = 1e-9

eps_f = eps_lattice_rel * const.epsilon_0
eps_b = eps_background_rel * const.epsilon_0
a = 1 / (2 * eps_f)       # because f''(P0) = 2a = 1/eps_f
b = a / P0**2
eta = eps_b * a
K = (0.6 * const.hbar**2 / (2 * mass_rel * const.m_e)
     * (3 * np.pi**2)**(2 / 3) / q**(5 / 3))


# ---- Thin walls: minimize the defining energy over polarization and carriers
def thin_wall(spacing):
    e = gap / (spacing * a * P0)

    def energy(z):
        p, d = z
        return (1 - p*p)**2 / 4 + (d - p)**2 / (2 * eta) + d * e

    def slope(z):
        p, d = z
        return np.array([-p * (1 - p*p) - (d - p) / eta, (d - p) / eta + e])

    sol = minimize(energy, [1.0, 1.0], jac=slope, method="BFGS",
                   options={"gtol": 1e-10})
    p, d = sol.x
    assert np.max(np.abs(slope(sol.x))) < 1e-6
    voltage = P0 * (p - d) / eps_b * spacing
    return 2 * spacing * a * P0**2 * sol.fun, voltage


price_pair = 2 * P0 * gap
far = 2000e-9
W_far, voltage_far = thin_wall(far)
relief_far = (eps_f + eps_b) * gap**2 / far
# The next term of the expansion is below one percent of the relief here.
assert abs((price_pair - W_far) / relief_far - 1) < 0.02
assert abs(voltage_far / gap - 1) < 1e-3

# Residual field must stay below the Landau limit: a polar root must exist.
L_min = gap / (2 * a * P0 / (3 * np.sqrt(3)))


def has_polar_root(spacing):
    roots = np.roots([1, 0, -1, gap / (spacing * a * P0)])
    return bool(np.any((np.abs(roots.imag) < 1e-9) & (roots.real > 0)))


assert has_polar_root(1.01 * L_min) and not has_polar_root(0.99 * L_min)

# With no carriers and D held at zero, the depolarizing field removes P.
bare = minimize_scalar(lambda p: (1 - p*p)**2 / 4 + p*p / (2 * eta),
                       bounds=(-0.5, 1.2), method="bounded",
                       options={"xatol": 1e-9})
assert abs(bare.x) < 1e-4
collapse_cost = 2 * L * a * P0**2 * bare.fun
assert abs(collapse_cost / (2 * L * a * P0**2 / 4) - 1) < 1e-6
rigid_cost = 2 * L * P0**2 / (2 * eps_b)


# ---- Finite-width walls: half of a wall from its centre to mid-domain
def finite_wall(gap_volts, cells=120):
    s = np.linspace(0, 1, cells + 1)
    x = L / nm / 2 * np.sinh(4 * s) / np.sinh(4)
    dx = np.diff(x)
    w = np.append((dx[:-1] + dx[1:]) / 2, dx[-1] / 2)
    w_centre = dx[0] / 2
    C = np.tril(np.ones((cells, cells))) * dx     # carrier density -> d
    B = np.eye(cells) - np.eye(cells, k=-1)       # differences, p(0) = 0
    A = B.T @ (B / dx[:, None])
    g = kappa / (2 * a) / nm**2
    k = K * P0**(5 / 3) / (a * P0**2) / nm**(5 / 3)
    G = gap_volts / (2 * a * P0) / nm

    # Carrier density is u^2, hence never negative.
    def parts(z):
        p, u = z[:cells], z[cells:]
        d = C @ u**2
        landau = w_centre / 4 + np.sum(w * (1 - p*p)**2) / 4
        field = np.sum(w * (d - p)**2) / (2 * eta)
        gradient = g * p @ A @ p
        kinetic = k * np.sum(dx * np.abs(u)**(10 / 3))
        return np.array([landau, field, gradient, kinetic, G * d[-1]])

    def density_slope(p, u):
        v = w * (C @ u**2 - p) / eta
        v[-1] += G
        return C.T @ v + k * dx * 5 / 3 * np.abs(u)**(4 / 3)

    def jac(z):
        p, u = z[:cells], z[cells:]
        d = C @ u**2
        gp = w * (-p * (1 - p*p) - (d - p) / eta) + 2 * g * A @ p
        return np.concatenate([gp, 2 * u * density_slope(p, u)])

    def hess(z):
        p, u = z[:cells], z[cells:]
        J = C * (2 * u)
        Hpp = np.diag(w * (3 * p*p - 1 + 1 / eta)) + 2 * g * A
        Hpu = -(w / eta)[:, None] * J
        Huu = J.T @ ((w / eta)[:, None] * J)
        Huu += np.diag(2 * density_slope(p, u)
                       + 40 / 9 * k * dx * np.abs(u)**(4 / 3))
        return np.block([[Hpp, Hpu], [Hpu.T, Huu]])

    p_start = np.tanh(x[1:] / 3)
    n_start = np.diff(np.tanh(x / 3)) / dx + 1e-5
    sol = minimize(lambda z: parts(z).sum(),
                   np.concatenate([p_start, np.sqrt(n_start)]),
                   jac=jac, hess=hess, method="trust-exact",
                   options={"gtol": 1e-6, "maxiter": 200})
    assert np.linalg.norm(jac(sol.x)) < 1e-4
    u = sol.x[cells:]
    d = np.concatenate([[0], C @ u**2])
    half_width = 2 * np.interp(d[-1] / 2, d, x)
    # Four half-walls make one head-to-head plus one tail-to-tail wall.
    return (4 * a * P0**2 * nm * parts(sol.x), d[-1], half_width,
            u[0]**2 * P0 / nm / q)


parts_zero, _, _, _ = finite_wall(0.0)
parts_full, d_end, half_width, n_centre = finite_wall(gap)
W_zero, W_full = parts_zero.sum(), parts_full.sum()

w_carrier = (2.5 * (2 * K / 3)**0.6 * (b / 4)**0.4 * P0**2.6
             * beta(0.5, 1.8))
relief = (eps_f + eps_b) * gap**2 / L
W_formula = price_pair + 2 * w_carrier - relief
# Formula omits gradient energy and background field: a few percent of w.
assert abs(W_zero / (2 * w_carrier) - 1) < 0.04
assert abs(parts_zero[3] / parts_zero[0] - 1.5) < 0.12
# Remaining differences come from higher powers of 1/L and finite wall width.
assert abs((W_full - W_zero) / (price_pair - relief) - 1) < 0.02
assert abs(W_full / W_formula - 1) < 0.02
assert abs(d_end / (1 - (eps_f + eps_b) * gap / (L * P0)) - 1) < 0.03
assert W_full < collapse_cost < rigid_cost


# ---- Neutral wall: polarization parallel to the wall plane, no bound charge
def neutral_wall(cells=150, length=5.0):
    h = length / cells
    g = kappa / (2 * a) / nm**2
    w = np.full(cells, h)
    w[-1] = h / 2

    def energy_and_slope(p):
        diff = np.diff(np.concatenate([[0], p]))
        e = h / 8 + np.sum(w * (1 - p*p)**2) / 4 + g * np.sum(diff**2) / h
        grad = -w * p * (1 - p*p) + 2 * g * diff / h
        grad[:-1] -= 2 * g * diff[1:] / h
        return e, grad

    start = np.linspace(0, 1, cells + 1)[1:]
    sol = minimize(energy_and_slope, start, jac=True, method="L-BFGS-B",
                   options={"maxiter": 5000, "maxfun": 10000,
                            "ftol": 1e-14, "gtol": 1e-8})
    return 2 * a * P0**2 * nm * sol.fun


w_neutral = 4 / 3 * P0**2 * np.sqrt(kappa * a / 2)
assert abs(neutral_wall() / w_neutral - 1) < 0.01


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Spontaneous polarization P0", P0, "C/m^2")
show("Band gap", gap, "eV")
show("Relative lattice permittivity", eps_lattice_rel)
show("Relative background permittivity", eps_background_rel)
show("Gradient coefficient kappa", kappa, "J m^3/C^2")
show("Carrier mass", mass_rel, "electron masses")
show("Wall spacing L", L / nm, "nm")
show("Landau coefficient a", a, "J m/C^2")
show("Sheet charge 2 P0", 2 * P0, "C/m^2")
show("Carriers for full screening", 2 * P0 / q, "1/m^2")
show("Gap price, wall pair", price_pair, "J/m^2")
show("Gap price, average per wall", price_pair / 2, "J/m^2")
show("Gap price, wall pair, atomic units",
     price_pair * const.value("Bohr radius")**2
     / const.value("Hartree energy"), "hartree/bohr^2")
show("Carrier-filled wall energy, formula, one wall", w_carrier, "J/m^2")
show("Finite-spacing relief, formula, pair", relief, "J/m^2")
show("Total, formula, pair", W_formula, "J/m^2")
show("Total, finite-width minimum, pair", W_full, "J/m^2")
show("Same minimum with gap set to zero, pair", W_zero, "J/m^2")
show("Kinetic/Landau energy ratio at zero gap",
     parts_zero[3] / parts_zero[0])
for name, value in zip(["Landau", "background field", "gradient",
                        "carrier kinetic", "gap"], parts_full):
    show(f"  part of full minimum, {name}", value, "J/m^2")
show("Gap share of full minimum", 100 * parts_full[4] / W_full, "%", ".1f")
show("Displacement D/P0 at mid-domain", d_end)
show("Width holding half the carriers", half_width, "nm", ".3g")
show("Carrier density at wall centre", n_centre, "1/m^3", ".3g")
show("Neutral wall energy", w_neutral, "J/m^2")
show("Charged/neutral energy ratio, per wall",
     W_full / 2 / w_neutral, "", ".3g")
show("Cost if polarization collapses, pair", collapse_cost, "J/m^2")
show("Cost if rigid and unscreened, pair", rigid_cost, "J/m^2")
show("Smallest spacing, thin-wall model", L_min / nm, "nm", ".3g")
show("Spacing in thin-wall voltage test", far / nm, "nm")
show("Voltage between walls in that test", voltage_far, "V")
print("verified")
```

Printed output:

```
Spontaneous polarization P0: 0.25 C/m^2
Band gap: 3 eV
Relative lattice permittivity: 100
Relative background permittivity: 5
Gradient coefficient kappa: 1e-10 J m^3/C^2
Carrier mass: 1 electron masses
Wall spacing L: 200 nm
Landau coefficient a: 5.647e+08 J m/C^2
Sheet charge 2 P0: 0.5 C/m^2
Carriers for full screening: 3.121e+18 1/m^2
Gap price, wall pair: 1.5 J/m^2
Gap price, average per wall: 0.75 J/m^2
Gap price, wall pair, atomic units: 0.0009635 hartree/bohr^2
Carrier-filled wall energy, formula, one wall: 0.08737 J/m^2
Finite-spacing relief, formula, pair: 0.04184 J/m^2
Total, formula, pair: 1.633 J/m^2
Total, finite-width minimum, pair: 1.628 J/m^2
Same minimum with gap set to zero, pair: 0.1768 J/m^2
Kinetic/Landau energy ratio at zero gap: 1.456
  part of full minimum, Landau: 0.1223 J/m^2
  part of full minimum, background field: 0.002935 J/m^2
  part of full minimum, gradient: 0.002726 J/m^2
  part of full minimum, carrier kinetic: 0.09965 J/m^2
  part of full minimum, gap: 1.4 J/m^2
Gap share of full minimum: 86.0 %
Displacement D/P0 at mid-domain: 0.9334
Width holding half the carriers: 3 nm
Carrier density at wall centre: 5.37e+26 1/m^3
Neutral wall energy: 0.014 J/m^2
Charged/neutral energy ratio, per wall: 58.1
Cost if polarization collapses, pair: 3.529 J/m^2
Cost if rigid and unscreened, pair: 282.4 J/m^2
Smallest spacing, thin-wall model: 55.2 nm
Spacing in thin-wall voltage test: 2000 nm
Voltage between walls in that test: 3 V
verified
```
